# V K edge from VO to V₂O₅: comments on the charged-shell estimate

**Question.** In a charged-shell model, the vanadium K edge moves by $\Delta E$ between VO and V₂O₅. One condition is then changed at a time: the final compound, the final orbital, the radius of the valence shell, the extent of the final orbital, the ligand distance, or the contraction of the shell on oxidation. In which direction does $\Delta E$ respond, and by how much?

**Statement under comment.**

> Removing $q$ electrons from a shell of radius $r_v$ shifts a core-to-final transition by
> $$\Delta E = qk\left(\frac{1}{r_v}-\left\langle\frac{1}{\max(r,r_v)}\right\rangle_{\!f}\right),\qquad k=\frac{e^2}{4\pi\varepsilon_0}.$$
> The shift is linear in $q$, and the Madelung term cancels for on-site final states.

Here $q>0$ counts removed electrons, and $\Delta E>0$ means a higher photon energy. The edge is identified with the transition energy to the stated final orbital.

## Comments on the derivation

**1. "shell of radius $r_v$": where the maximum comes from.** The repulsion between an electron at distance $r$ from the nucleus and one electron spread evenly over a sphere of radius $s$ is the angular mean

$$\frac{k}{2}\int_{-1}^{1}\frac{du}{\sqrt{r^2+s^2-2rsu}}=\frac{k}{\max(r,s)}.$$

Inside the sphere it is constant, and outside it is that of a point charge. The 1s density is taken to lie inside $r_v$, so the core electron has the repulsion $k/r_v$.

**2. "shifts a transition": why the sign is positive.** The orbitals are held fixed and only direct Coulomb repulsion is counted. Exciting the core electron removes its repulsion with the shell and adds that of the final electron. With $n$ electrons in the shell, the transition energy is therefore

$$E=E_0-nD(r_v),\qquad D(s)=k\left(\frac1s-\left\langle\frac1{\max(r,s)}\right\rangle_{\!f}\right).$$

Let $P(r)^2$ be the normalised radial density of the final orbital. The part of it inside $s$ drops out:

$$D(s)=k\int_s^\infty P(r)^2\left(\frac1s-\frac1r\right)dr\;\ge 0.$$

The shell lowers the transition energy, so removing $q$ of its electrons raises it by $qD(r_v)$. The attraction between the final electron and the core hole sits in $E_0$. It is the same for both compounds because $P$ is the same, and it leaves the difference.

**3. "the Madelung term cancels": for which final states.** The removed electrons must go somewhere. Let them go to a ligand sphere of radius $R>r_v$. The argument of comment 2 applies to that sphere too, and the shift becomes

$$\Delta E=q\,[D(r_v)-D(R)].$$

If the final density lies wholly inside $R$, then $D(R)=0$: the ligand charge raises the core and final levels equally, and the quoted statement results. A tail beyond $R$ leaves the correction $-qD(R)$.

**4. One function governs most of the responses.** Define the final-state weight outside radius $s$ as $w(s)=\int_s^\infty P^2\,dr$. In the derivative of $D$ the boundary term vanishes, because $1/s-1/r$ is zero at $r=s$. Hence

$$\frac{dD}{ds}=-\frac{k\,w(s)}{s^2},\qquad \Delta E=qk\int_{r_v}^{R}\frac{w(s)}{s^2}\,ds .$$

The integrand is not negative, so the shift stays non-negative with the ligand term included. Since $w\le1$, it also has a ceiling:

$$\Delta E\le qk\left(\frac1{r_v}-\frac1R\right).$$

The ceiling is reached when the final electron is wholly outside $R$. It is then the shift of the core level itself, with its Madelung term uncancelled.

## The model and its starting value

**5. How many electrons leave.** With oxygen counted as $-2$, neutrality gives vanadium the formal valence 2 in VO, 4 in VO₂ and 5 in V₂O₅. The model assumes that each unit of formal valence removes 0.2 electrons from the shell. From VO to V₂O₅ this gives $q=$ 0.600.

**6. Lengths and orbitals.** The assumed radii are $r_v=$ 0.8 Å and $R=$ 2.0 Å, equal in both compounds. The final orbital is given an assumed nodeless density

$$P(r)^2=\frac{a^{2n_f+1}}{(2n_f)!}\,r^{2n_f}e^{-ar},\qquad \langle r\rangle=\frac{2n_f+1}{a},$$

with $n_f=4$ for 4p and $n_f=3$ for 3d. The assumed mean radii are 1.6 Å for 4p and 0.8 Å for 3d. Write $Q_m(x)=e^{-x}\sum_{j=0}^{m-1}x^j/j!$. Integration then gives

$$w(s)=Q_{2n_f+1}(as),\qquad D(s)=\frac ks\left[Q_{2n_f+1}(as)-\frac{as}{2n_f}\,Q_{2n_f}(as)\right].$$

**7. Starting value.** For the 4p orbital, $w(r_v)=$ 0.960 and $w(R)=$ 0.211. One removed electron contributes $D(r_v)=$ 8.03 eV, and its arrival on the ligand sphere takes back $D(R)=$ 0.222 eV. The main edge therefore shifts by $\Delta E=$ 4.68 eV, below the ceiling of 6.48 eV. These are results of the model, and every change below starts from them.

## Six changes, each predicted and then calculated

**8. Stop at VO₂ instead of V₂O₅.**

*Reasoning.* The valence step is 2 instead of 3. With radii and final orbital fixed, $\Delta E$ is linear in $q$. It must fall by one third.

*Calculation.* The new shift is 3.12 eV, a fall of 1.56 eV.

**9. Take the 1s to 3d pre-edge instead of the 1s to 4p main edge.**

*Reasoning.* The shell acts differently on core and final electron only where the final electron is outside it. For 3d that weight is $w(r_v)=$ 0.450, less than for 4p. Because $w(s)$ cannot increase with $s$, comment 4 gives

$$\Delta E_{3d}\le w(r_v)\,qk\left(\frac1{r_v}-\frac1R\right),$$

which is 2.91 eV. The pre-edge must move less than the main edge.

*Calculation.* The pre-edge shift is 1.07 eV, or 0.228 of the main-edge shift. The separation between pre-edge and main edge thus grows by 3.62 eV from VO to V₂O₅. For 3d the ligand term $D(R)$ is less than a thousandth of $D(r_v)$, so this orbital meets the on-site condition of comment 3 closely.

**10. Enlarge the valence shell in both compounds, from 0.8 to 0.88 Å.**

*Reasoning.* A wider shell repels the core electron less, so its removal matters less, and $\Delta E$ falls. By comment 4 the fall is

$$qk\int_{r_v}^{r_v'}\frac{w(s)}{s^2}\,ds,$$

where $r_v'$ is the new radius. It lies between $w(r_v')$ and $w(r_v)$ times $qk(1/r_v-1/r_v')$, that is, between 0.9181 and 0.9423 eV.

*Calculation.* The new shift is 3.75 eV, a fall of 0.9312 eV.

**11. Stretch the 4p orbital in both compounds, from a mean radius of 1.6 to 1.76 Å.**

*Reasoning.* Stretching moves weight outward and raises $w(s)$ at every $s$, so $\Delta E$ rises. Its size follows from scaling. If $r_v$, $R$ and the orbital all grow by a factor $\lambda$, then $\Delta E$ falls as $1/\lambda$. Subtracting the known responses to $r_v$ and $R$ leaves the response to the orbital alone:

$$\frac{\partial\Delta E}{\partial\ln\langle r\rangle}=qk\left[\frac{w(r_v)}{r_v}-\frac{w(R)}{R}\right]-\Delta E .$$

Multiplied by the fractional stretch, this predicts a rise of 0.477 eV.

*Calculation.* The new shift is 5.11 eV, a rise of 0.424 eV. The linear prediction is larger than the calculated rise.

**12. Bring the ligand sphere closer in both compounds, from 2.0 to 1.8 Å.**

*Reasoning.* More of the 4p tail now lies outside the ligand sphere. There the transferred charge raises the final level less than the core level, so $\Delta E$ falls. With $R'$ for the new distance, the fall lies between $w(R)$ and $w(R')$ times $qk(1/R'-1/R)$, that is, between 0.101 and 0.153 eV.

*Calculation.* The new shift is 4.56 eV, a fall of 0.127 eV.

**13. Let the shell contract in V₂O₅ alone, from 0.8 to 0.784 Å.**

*Reasoning.* Comment 10 might suggest that a smaller shell raises $\Delta E$. That holds when the radius is smaller in both compounds. Here the electrons that remain in V₂O₅ move inward, repel the core electron more strongly, and lower the transition energy of V₂O₅. With $n$ shell electrons in VO and the contracted radius $r_v'$, comment 2 gives

$$\Delta E=nD(r_v)-(n-q)D(r_v')-qD(R).$$

Compared with comment 3, the change is $-(n-q)[D(r_v')-D(r_v)]$, which is negative. It scales with the electrons that stay, not with those that leave. For an assumed $n=$ 3, the fall lies between $w(r_v)$ and 1 times $(n-q)k(1/r_v'-1/r_v)$, that is, between 0.846 and 0.882 eV.

*Calculation.* The new shift is 3.83 eV, a fall of 0.848 eV. With the final orbital still fixed, a contraction of 10.1 percent would cancel the shift. The formula of comment 3 assumes that the radius stays the same when the valence changes.

## Answers side by side

The starting value is $\Delta E=$ 4.68 eV.

| Single change | Direction of $\Delta E$ | Size of change (eV) | New $\Delta E$ (eV) |
|---|---|---:|---:|
| VO₂ as final compound | down | 1.56 | 3.12 |
| 3d as final orbital | down | 3.62 | 1.07 |
| Larger shell in both compounds | down | 0.931 | 3.75 |
| Stretched 4p orbital | up | 0.424 | 5.11 |
| Closer ligand sphere | down | 0.127 | 4.56 |
| Contracted shell in V₂O₅ alone | down | 0.848 | 3.83 |